# Singlet–Triplet Mixing of a Radical Pair by a g-Factor Difference: a numerical check

```python
"""
Result under test: a radical pair born as a singlet, with isotropic g-factors
g1 and g2 in a field B, has triplet probability
    P_T(t) = sin^2(w t / 2),   w = (g2 - g1) muB B / hbar,
if no other spin coupling, relaxation or spin-selective reaction acts.
Spin operators are dimensionless. Times are in ns, Hamiltonians in rad/ns,
fields in T. Spin 1 is the phenyl radical, spin 2 the sulfide radical cation.
The program also tests and sizes the effects that the result leaves out.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

MUB = const.value("Bohr magneton")
ZEEMAN = MUB / const.hbar * 1e-9              # rad/(ns T) for g = 1
PROTON = const.value("proton gyromag. ratio") * 1e-9
HALF_PAULI = [np.array([[0, 1], [1, 0]], complex) / 2,
              np.array([[0, -1j], [1j, 0]], complex) / 2,
              np.array([[1, 0], [0, -1]], complex) / 2]


def spin_operators(count):
    """Cartesian spin operators of each of several spins 1/2."""
    return [[np.kron(np.kron(np.eye(2**k), s), np.eye(2**(count - k - 1)))
             for s in HALF_PAULI] for k in range(count)]


def dot(a, b):
    return sum(x @ y for x, y in zip(a, b))


S1, S2 = spin_operators(2)
SINGLET = np.array([0, 1, -1, 0], complex) / np.sqrt(2)
TRIPLETS = np.array([[1, 0, 0, 0],
                     [0, 1 / np.sqrt(2), 1 / np.sqrt(2), 0],
                     [0, 0, 0, 1]], complex)  # T+, T0, T-


def zeeman(g1, g2, field):
    return ZEEMAN * field * (g1 * S1[2] + g2 * S2[2])


def evolve(hamiltonian, time):
    energy, vectors = np.linalg.eigh(hamiltonian)
    return (vectors * np.exp(-1j * energy * time)) @ vectors.conj().T


def triplet_populations(hamiltonian, time):
    return abs(TRIPLETS.conj() @ (evolve(hamiltonian, time) @ SINGLET))**2


def mixing_rate(dg, field):
    return dg * ZEEMAN * field


def formula(w, time):
    return np.sin(w * time / 2)**2


def formula_split(w, d, time):
    total = np.hypot(w, d)
    return (w / total)**2 * np.sin(total * time / 2)**2


# Inputs: rough typical values for the radical pair in a resist film
g1, g2 = 2.002, 2.007
field, cage = 5.0, 1.0
proton_mT = np.array([1.7, 1.7, 0.6, 0.6, 0.2])
distance_nm = 0.6
g_axes = np.array([2.002, 2.007, 2.012])
relax_ns, recomb = 20.0, 1.0
stray = 5e-5
dg = g2 - g1
w = mixing_rate(dg, field)
H0 = zeeman(g1, g2, field)
p_main = formula(w, cage)

# Main result against diagonalization, for either sign of dg
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(200):
    ga, gb = 2 + 0.02 * rng.random(2)
    b, t = 8 * rng.random(), 10 * rng.random()
    pops = triplet_populations(zeeman(ga, gb, b), t)
    worst = max(worst, abs(pops.sum() - formula(mixing_rate(gb - ga, b), t)))
    assert pops[0] < 1e-12 and pops[2] < 1e-12
assert worst < 1e-9
t_full = np.pi / w
assert abs(triplet_populations(H0, t_full).sum() - 1) < 1e-9

# Amplitudes, including the phase of T0, and the spin-correlation identity
psi = evolve(H0, cage) @ SINGLET
assert abs(SINGLET.conj() @ psi - np.cos(w * cage / 2)) < 1e-9
assert abs(TRIPLETS[1].conj() @ psi - 1j * np.sin(w * cage / 2)) < 1e-9
correlation = (psi.conj() @ dot(S1, S2) @ psi).real
assert abs(0.75 + correlation - triplet_populations(H0, cage).sum()) < 1e-9
t_early = 0.02
early_ratio = triplet_populations(H0, t_early).sum() / (w * t_early / 2)**2
assert abs(early_ratio - 1) < 1e-3

# Exponential distribution of times at which pairs leave the cage
share_leaving = 0.5 * (w * cage)**2 / (1 + (w * cage)**2)
integral = quad(lambda t: np.exp(-t / cage) / cage
                * triplet_populations(H0, t).sum(), 0, 40 * cage, limit=300)[0]
assert abs(integral - share_leaving) < 1e-6

# Exchange: energy E S1.S2 places the triplet above the singlet by E
ueV = const.e * 1e-6 / const.hbar * 1e-9      # rad/ns per micro-eV
exchange_rows = []
for e_ex in (0.1, 1.0, 10.0):
    p = triplet_populations(H0 + e_ex * ueV * dot(S1, S2), cage).sum()
    assert abs(p - formula_split(w, e_ex * ueV, cage)) < 1e-8
    exchange_rows.append((e_ex, p))

# Dipolar coupling of point spins, averaged over directions of the pair axis
K = (const.mu_0 / (4 * np.pi) * g1 * g2 * MUB**2
     / (distance_nm * 1e-9)**3 / const.hbar * 1e-9)
nodes, weights = np.polynomial.legendre.leggauss(24)
p_dipolar = 0.0
for u, weight in zip(nodes, weights):
    s = np.sqrt(1 - u * u)
    along1, along2 = s * S1[0] + u * S1[2], s * S2[0] + u * S2[2]
    H = H0 + K * (dot(S1, S2) - 3 * along1 @ along2)
    p = triplet_populations(H, cage).sum()
    assert abs(p - formula_split(w, K * (3 * u * u - 1) / 2, cage)) < 3e-3
    p_dipolar += weight * p / 2

# Isotropic hyperfine coupling of the phenyl electron to five protons
spins = spin_operators(7)
a = g1 * ZEEMAN * proton_mT * 1e-3
H_HF = sum(ak * dot(spins[0], spins[k + 2]) for k, ak in enumerate(a))
H_FIELD = (ZEEMAN * (g1 * spins[0][2] + g2 * spins[1][2])
           - PROTON * sum(spins[k][2] for k in range(2, 7)))
SINGLET_SPACE = np.kron(SINGLET.reshape(4, 1), np.eye(32))


def triplet_hyperfine(b, time):
    """Full dynamics with unpolarized protons."""
    U = evolve(H_HF + b * H_FIELD, time)
    block = SINGLET_SPACE.conj().T @ U @ SINGLET_SPACE
    return 1 - np.sum(abs(block)**2) / 32


p_hf = triplet_hyperfine(field, cage)
for t in (0.5, 1.0, 3.0):
    high_field = (1 - np.cos(w * t) * np.prod(np.cos(a * t / 2))) / 2
    assert abs(triplet_hyperfine(field, t) - high_field) < 1e-3
low_early = 3 / 16 * np.sum(a**2) * 0.1**2
assert abs(triplet_hyperfine(stray, 0.1) / low_early - 1) < 0.01
rms_mT = np.sqrt(np.sum(proton_mT**2)) / 2
b_equal = g1 * rms_mT * 1e-3 / dg
equal_ratio = (triplet_hyperfine(b_equal, 0.5)
               / formula(mixing_rate(dg, b_equal), 0.5))
assert abs(equal_ratio - 2) < 0.04
sweep = [(b, formula(mixing_rate(dg, b), cage), triplet_hyperfine(b, cage))
         for b in (stray, 0.01, 0.5, 1.0, field)]

# Rigid film: anisotropic g of the cation, averaged over field directions
p_aniso = 0.0
angles = (np.arange(24) + 0.5) * 2 * np.pi / 24
for u, weight in zip(nodes, weights):
    for phi in angles:
        s = np.sqrt(1 - u * u)
        n = np.array([s * np.cos(phi), s * np.sin(phi), u])
        gn = g_axes * n
        H = ZEEMAN * field * sum(g1 * n[i] * S1[i] + gn[i] * S2[i]
                                 for i in range(3))
        p = triplet_populations(H, cage).sum()
        w_n = mixing_rate(np.linalg.norm(gn) - g1, field)
        assert abs(p - formula(w_n, cage)) < 1e-4
        p_aniso += weight * p / 2 / len(angles)

# Isotropic relaxation of the cation spin, by a master equation
one = np.eye(4)
L = -1j * (np.kron(H0, one) - np.kron(one, H0.T))
for s in S2:
    L = L + (np.kron(s, s.T) - np.eye(16) / 4) / relax_ns
rho0 = np.outer(SINGLET, SINGLET.conj())
rho = (expm(L * cage) @ rho0.reshape(-1)).reshape(4, 4)
p_relax = 1 - (SINGLET.conj() @ rho @ SINGLET).real
relax_formula = 0.75 - np.exp(-cage / relax_ns) * (1 + 2 * np.cos(w * cage)) / 4
assert abs(p_relax - relax_formula) < 1e-8

# Recombination that removes singlet pairs only
psi = expm(-1j * cage * (H0 - 0.5j * recomb * rho0)) @ SINGLET
p_react = np.sum(abs(TRIPLETS.conj() @ psi)**2)
survival = np.sum(abs(psi)**2)
Q = np.sqrt(w**2 / 4 - recomb**2 / 16 + 0j)
react_formula = (abs(w / (2 * Q) * np.sin(Q * cage))**2
                 * np.exp(-recomb * cage / 2))
assert abs(p_react - react_formula) < 1e-8

# Numbers for the text
print(f"g of phenyl radical: {g1:.3f}; of sulfide cation: {g2:.3f}")
print(f"g-factor difference dg: {dg:.3f}")
print(f"Magnetic field: {field:.1f} T; cage time: {cage:.1f} ns")
print(f"muB/hbar: {ZEEMAN:.3f} rad/(ns T)")
print(f"Energy difference dg muB B: {w / ueV:.3f} micro-eV")
kT = const.k * 300 / const.e * 1e3
print(f"Thermal energy at 300 K: {kT:.2f} meV")
print(f"Mixing rate w: {w:.4f} rad/ns")
print(f"Half phase w t/2 at cage time: {w * cage / 2:.4f} rad")
print(f"Time of first full triplet: {t_full:.3f} ns")
for t in (0.1, 0.25, 0.5, 1.0, 2.0):
    print(f"P_T at {t:.2f} ns: {formula(w, t):.4f}")
print(f"Largest error of P_T in 200 random cases: {worst:.1e}")
print(f"Triplet share on leaving cage: {share_leaving:.4f}")
print("Neglected effects, one at a time, at the field and cage time above")
print(f"P_T without them: {p_main:.4f}")
for e_ex, p in exchange_rows:
    print(f"P_T with exchange splitting {e_ex:.1f} micro-eV: {p:.4f}")
print(f"Pair distance: {distance_nm:.1f} nm")
print(f"Dipolar constant hbar K: {K / ueV:.3f} micro-eV")
print(f"P_T with dipolar coupling, direction average: {p_dipolar:.4f}")
print("Proton couplings:", ", ".join(f"{x:.1f}" for x in proton_mT), "mT")
print(f"P_T with hyperfine coupling: {p_hf:.4f}")
print("Cation g axes:", ", ".join(f"{x:.3f}" for x in g_axes))
print(f"P_T with anisotropic g, direction average: {p_aniso:.4f}")
print(f"P_T with relaxation time {relax_ns:.0f} ns: {p_relax:.4f}")
print(f"Singlet recombination rate: {recomb:.1f} per ns")
print(f"Surviving pairs with recombination: {survival:.4f}")
print(f"Triplet pairs, fraction of all born: {p_react:.4f}")
print(f"Triplet share among survivors: {p_react / survival:.4f}")
print("Field sweep at cage time: dg alone; dg with hyperfine")
for b, p_dg, p_both in sweep:
    print(f"B = {b * 1e3:.2f} mT: P_T = {p_dg:.3e}; {p_both:.3e}")
print(f"Rms hyperfine field, high-field case: {rms_mT:.3f} mT")
print(f"Field of equal early dg and hyperfine mixing: {b_equal * 1e3:.0f} mT")
print(f"P_T ratio, both to dg alone, there at 0.5 ns: {equal_ratio:.3f}")
print("no test failed")
```

Printed output:

```
g of phenyl radical: 2.002; of sulfide cation: 2.007
g-factor difference dg: 0.005
Magnetic field: 5.0 T; cage time: 1.0 ns
muB/hbar: 87.941 rad/(ns T)
Energy difference dg muB B: 1.447 micro-eV
Thermal energy at 300 K: 25.85 meV
Mixing rate w: 2.1985 rad/ns
Half phase w t/2 at cage time: 1.0993 rad
Time of first full triplet: 1.429 ns
P_T at 0.10 ns: 0.0120
P_T at 0.25 ns: 0.0736
P_T at 0.50 ns: 0.2729
P_T at 1.00 ns: 0.7937
P_T at 2.00 ns: 0.6551
Largest error of P_T in 200 random cases: 6.2e-15
Triplet share on leaving cage: 0.4143
Neglected effects, one at a time, at the field and cage time above
P_T without them: 0.7937
P_T with exchange splitting 0.1 micro-eV: 0.7920
P_T with exchange splitting 1.0 micro-eV: 0.6402
P_T with exchange splitting 10.0 micro-eV: 0.0199
Pair distance: 0.6 nm
Dipolar constant hbar K: 0.999 micro-eV
P_T with dipolar coupling, direction average: 0.7616
Proton couplings: 1.7, 1.7, 0.6, 0.6, 0.2 mT
P_T with hyperfine coupling: 0.7863
Cation g axes: 2.002, 2.007, 2.012
P_T with anisotropic g, direction average: 0.6436
P_T with relaxation time 20 ns: 0.7915
Singlet recombination rate: 1.0 per ns
Surviving pairs with recombination: 0.5382
Triplet pairs, fraction of all born: 0.4924
Triplet share among survivors: 0.9149
Field sweep at cage time: dg alone; dg with hyperfine
B = 0.05 mT: P_T = 1.208e-10; 3.728e-02
B = 10.00 mT: P_T = 4.834e-06; 3.151e-02
B = 500.00 mT: P_T = 1.204e-02; 2.422e-02
B = 1000.00 mT: P_T = 4.756e-02; 5.886e-02
B = 5000.00 mT: P_T = 7.937e-01; 7.863e-01
Rms hyperfine field, high-field case: 1.279 mT
Field of equal early dg and hyperfine mixing: 512 mT
P_T ratio, both to dg alone, there at 0.5 ns: 1.989
no test failed
```
